# Equibiaxial-strain moduli of an m-plane GaN film: verification in Python

```python
"""
Result under test: an m-plane GaN film under equal in-plane strains eps has
    sigma_a = Ma*eps,  Ma = C11 + C13 - C12*(C12 + C13)/C11
    sigma_c = Mc*eps,  Mc = C13 + C33 - C13*(C12 + C13)/C11
Axes: x = a = [11-20], y = surface normal m = [-1100], z = c = [0001].
C11, C12, C13, C33, C44 are hexagonal stiffnesses in GPa, and
C66 = (C11 - C12)/2. The surface carries no traction.
The formulas are compared with a full tensor calculation, a numerical
minimization of the elastic energy, and inversion of the compliance.
"""
import numpy as np
from scipy.constants import epsilon_0
from scipy.optimize import minimize, brentq

C11, C12, C13, C33 = 390.0, 145.0, 106.0, 398.0
C44 = 100.0  # round value; the tests show that it has no influence
A_AXIS = np.array([1.0, 0.0, 0.0])
B_AXIS = np.array([0.0, 1.0, 0.0])
C_AXIS = np.array([0.0, 0.0, 1.0])


def voigt_matrix(c11=C11, c12=C12, c13=C13, c33=C33, c44=C44):
    matrix = np.zeros((6, 6))
    matrix[:3, :3] = [[c11, c12, c13], [c12, c11, c13], [c13, c13, c33]]
    matrix[3, 3] = matrix[4, 4] = c44
    matrix[5, 5] = (c11 - c12) / 2
    return matrix


def full_tensor(matrix):
    index = np.array([[0, 5, 4], [5, 1, 3], [4, 3, 2]])
    return matrix[index[:, :, None, None], index[None, None, :, :]]


def out_of_plane_basis(t1, t2):
    n = np.cross(t1, t2)
    shear1 = (np.outer(n, t1) + np.outer(t1, n)) / 2
    shear2 = (np.outer(n, t2) + np.outer(t2, n)) / 2
    return n, [shear1, shear2, np.outer(n, n)]


def relaxed_film(matrix, t1, t2, e1, e2):
    """Stress and strain tensors with zero traction on the surface."""
    tensor = full_tensor(matrix)
    n, basis = out_of_plane_basis(t1, t2)
    imposed = e1 * np.outer(t1, t1) + e2 * np.outer(t2, t2)

    def traction(strain):
        return np.einsum('ijkl,kl,j->i', tensor, strain, n)

    system = np.column_stack([traction(b) for b in basis])
    amplitudes = np.linalg.solve(system, -traction(imposed))
    strain = imposed + sum(q * b for q, b in zip(amplitudes, basis))
    return np.einsum('ijkl,kl->ij', tensor, strain), strain


def moduli(matrix, t1=A_AXIS, t2=C_AXIS):
    stress, _ = relaxed_film(matrix, t1, t2, 1.0, 1.0)
    return np.array([t1 @ stress @ t1, t2 @ stress @ t2])


# Derived formulas
Ma = C11 + C13 - C12 * (C12 + C13) / C11
Mc = C13 + C33 - C13 * (C12 + C13) / C11
Qaa = C11 - C12**2 / C11
Qac = C13 * (1 - C12 / C11)
Qcc = C33 - C13**2 / C11
normal_ratio = -(C12 + C13) / C11
M_cplane = C11 + C12 - 2 * C13**2 / C33
formula = np.array([Ma, Mc])
gan = voigt_matrix()

# Mechanical stability, and the moduli from the full tensor
lowest_eigenvalue = np.linalg.eigvalsh(gan).min()
assert lowest_eigenvalue > 0
unit_stress, unit_strain = relaxed_film(gan, A_AXIS, C_AXIS, 1.0, 1.0)
assert np.allclose(moduli(gan), formula, rtol=1e-10)
assert np.isclose(unit_strain[1, 1], normal_ratio, rtol=1e-10)
assert abs(Ma - 403) < 0.5 and abs(Mc - 436) < 0.5

# Plane-stress matrix from separate unit strains
stress_a, _ = relaxed_film(gan, A_AXIS, C_AXIS, 1.0, 0.0)
stress_c, _ = relaxed_film(gan, A_AXIS, C_AXIS, 0.0, 1.0)
assert np.allclose([stress_a[0, 0], stress_a[2, 2]], [Qaa, Qac])
assert np.allclose([stress_c[0, 0], stress_c[2, 2]], [Qac, Qcc])

# Energy minimized numerically, then differentiated
tensor_gan = full_tensor(gan)
_, free_basis = out_of_plane_basis(A_AXIS, C_AXIS)


def minimum_energy(ea, ec):
    imposed = ea * np.outer(A_AXIS, A_AXIS) + ec * np.outer(C_AXIS, C_AXIS)

    def energy(q):
        strain = imposed + sum(v * b for v, b in zip(q, free_basis))
        value = np.einsum('ij,ijkl,kl', strain, tensor_gan, strain) / 2
        return value / C11
    result = minimize(energy, np.array([0.1, -0.1, 0.2]), method='BFGS')
    return C11 * result.fun


energy_Ma = (minimum_energy(2, 1) - minimum_energy(0, 1)) / 2
energy_Mc = (minimum_energy(1, 2) - minimum_energy(1, 0)) / 2
assert np.allclose([energy_Ma, energy_Mc], formula, rtol=1e-5)

# In-plane block of the compliance, inverted
compliance = np.linalg.inv(gan)
block = compliance[np.ix_([0, 2], [0, 2])]
compliance_moduli = np.linalg.solve(block, np.ones(2))
assert np.allclose(compliance_moduli, formula, rtol=1e-10)

# C44 has no influence; every surface containing c is equivalent
for c44 in (60.0, 150.0):
    assert np.allclose(moduli(voigt_matrix(c44=c44)), formula)
for angle in np.radians([15.0, 30.0, 47.0]):
    turned = np.cos(angle) * A_AXIS + np.sin(angle) * B_AXIS
    assert np.allclose(moduli(gan, turned, C_AXIS), formula)
broken = gan.copy()
broken[5, 5] += 20.0
angle = np.radians(15.0)
turned = np.cos(angle) * A_AXIS + np.sin(angle) * B_AXIS
broken_shift = moduli(broken, turned, C_AXIS) - formula
assert np.max(np.abs(broken_shift)) > 1.0

# Stress on in-plane axes turned away from a and c
for phi in np.radians([20.0, 45.0, 70.0]):
    u = np.cos(phi) * A_AXIS + np.sin(phi) * C_AXIS
    v = -np.sin(phi) * A_AXIS + np.cos(phi) * C_AXIS
    stress, _ = relaxed_film(gan, u, v, 1.0, 1.0)
    normal_law = Ma * np.cos(phi)**2 + Mc * np.sin(phi)**2
    shear_law = (Mc - Ma) * np.sin(phi) * np.cos(phi)
    assert np.isclose(u @ stress @ u, normal_law)
    assert np.isclose(u @ stress @ v, shear_law)

# c-plane contrast, equal-stress condition, origin of the difference
assert np.allclose(moduli(gan, A_AXIS, B_AXIS), M_cplane)
equal_stress_ratio = (Qcc - Qac) / (Qaa - Qac)
stress, _ = relaxed_film(gan, A_AXIS, C_AXIS, equal_stress_ratio, 1.0)
assert np.isclose(stress[0, 0], stress[2, 2])
direct_part = C33 - C11
relaxation_part = (C12**2 - C13**2) / C11
tensor_difference = unit_stress[2, 2] - unit_stress[0, 0]
assert np.isclose(tensor_difference, direct_part + relaxation_part)
assert relaxation_part > direct_part
clamped = np.einsum('ijkl,kl->ij', tensor_gan, np.diag([1.0, 0.0, 1.0]))

# Worked example
strain0 = -1.0e-3
thickness = 20e-9  # m
film_stress, film_strain = relaxed_film(gan, A_AXIS, C_AXIS,
                                        strain0, strain0)
energy_area = 0.5 * (Ma + Mc) * 1e9 * strain0**2 * thickness
energy_tensor = 0.5e9 * np.sum(film_stress * film_strain) * thickness
assert np.isclose(energy_area, energy_tensor)

# Unequal misfit, rough values for a template with a few percent Al
ea, ec = -1.0e-3, -1.6e-3
misfit_stress, _ = relaxed_film(gan, A_AXIS, C_AXIS, ea, ec)
true_a, true_c = 1e3 * misfit_stress[0, 0], 1e3 * misfit_stress[2, 2]
naive_a, naive_c = 1e3 * Ma * ea, 1e3 * Mc * ec
assert np.isclose(true_a, 1e3 * (Qaa * ea + Qac * ec))
assert np.isclose(true_c, 1e3 * (Qac * ea + Qcc * ec))
error_a = 100 * (naive_a / true_a - 1)
error_c = 100 * (naive_c / true_c - 1)

# Shift of the moduli when one stiffness is raised by 10 GPa
base = dict(c11=C11, c12=C12, c13=C13, c33=C33)
shifts = {}
for name in base:
    changed = dict(base)
    changed[name] += 10.0
    shifts[name] = moduli(voigt_matrix(**changed)) - formula
total_shift = np.sqrt(sum(s**2 for s in shifts.values()))

# Piezoelectric bound: zero electric displacement along c, rough inputs
e31, e33, e15, relative_permittivity = -0.4, 0.8, -0.3, 10.0
permittivity = relative_permittivity * epsilon_0
piezo = np.array([e31, e31, e33, 0.0, 0.0, 0.0])
stiffened = gan + np.outer(piezo, piezo) / permittivity / 1e9
piezo_shift = moduli(stiffened) - formula
normal_polarization = 2 * e15 * film_strain[1, 2]
assert abs(normal_polarization) < 1e-15
c_polarization = 100 * (e31 * (film_strain[0, 0] + film_strain[1, 1])
                        + e33 * film_strain[2, 2])

# Other neglected effects, rough inputs
third_order = 2000.0  # GPa, magnitude
nonlinear_percent = 100 * third_order * abs(strain0) / (2 * C33)
softening_rate, heating = 5e-5, 100.0  # 1/K, K
softening_percent = 100 * softening_rate * heating
substrate = 0.4e-3  # m
substrate_percent = 100 * 4 * thickness / substrate
poisson = 0.2


def critical_thickness(burgers_nm, misfit):
    scale = 1 / (8 * np.pi * (1 + poisson) * abs(misfit))
    root = brentq(lambda x: x - scale * (np.log(x) + 1), 2.0, 1e6)
    return burgers_nm * root


burgers_a, burgers_c = 0.32, 0.52  # nm
critical_a = critical_thickness(burgers_a, ea)
critical_c = critical_thickness(burgers_c, ec)
assert 1e9 * thickness < min(critical_a, critical_c)

print(f"C11, C12, C13, C33 = {C11:.0f}, {C12:.0f}, {C13:.0f}, {C33:.0f} GPa")
print(f"lowest stiffness eigenvalue = {lowest_eigenvalue:.1f} GPa")
print(f"normal strain / in-plane strain = {normal_ratio:.4f}")
print(f"Qaa, Qac, Qcc = {Qaa:.2f}, {Qac:.2f}, {Qcc:.2f} GPa")
print(f"Ma, Mc from formulas = {Ma:.2f}, {Mc:.2f} GPa")
print(f"Ma, Mc from full tensor = {unit_stress[0, 0]:.2f}, "
      f"{unit_stress[2, 2]:.2f} GPa")
print(f"Ma, Mc from energy minimum = {energy_Ma:.2f}, {energy_Mc:.2f} GPa")
print(f"Ma, Mc from compliance = {compliance_moduli[0]:.2f}, "
      f"{compliance_moduli[1]:.2f} GPa")
print(f"moduli without normal relaxation, a and c = {clamped[0, 0]:.1f}, "
      f"{clamped[2, 2]:.1f} GPa")
print(f"lowering by relaxation, a and c = {clamped[0, 0] - Ma:.2f}, "
      f"{clamped[2, 2] - Mc:.2f} GPa")
print(f"Mc - Ma = {Mc - Ma:.2f} GPa; Mc/Ma = {Mc / Ma:.4f}")
print(f"  parts: C33-C11 = {direct_part:.2f} GPa, "
      f"relaxation = {relaxation_part:.2f} GPa")
print(f"largest in-plane shear stress/strain = {(Mc - Ma) / 2:.2f} GPa")
print(f"strain ratio a/c for equal stresses = {equal_stress_ratio:.4f}")
print(f"c-plane biaxial modulus = {M_cplane:.2f} GPa")
print(f"C66 raised 20 GPa, surface turned 15 deg: shifts a, c = "
      f"{broken_shift[0]:.2f}, {broken_shift[1]:.2f} GPa")
print(f"example: strain = {100 * strain0:.2f} %, "
      f"thickness = {1e9 * thickness:.0f} nm")
print(f"stress a, c = {1e3 * film_stress[0, 0]:.1f}, "
      f"{1e3 * film_stress[2, 2]:.1f} MPa")
print(f"normal strain = {100 * film_strain[1, 1]:.4f} %")
print(f"stored energy per area = {1e3 * energy_area:.2f} mJ/m2")
print(f"unequal misfit a, c = {100 * ea:.2f}, {100 * ec:.2f} % (rough)")
print(f"  correct stress a, c = {true_a:.1f}, {true_c:.1f} MPa")
print(f"  Ma*ea, Mc*ec = {naive_a:.1f}, {naive_c:.1f} MPa")
print(f"  error of these products a, c = {error_a:.1f}, {error_c:.1f} %")
for name, shift in shifts.items():
    print(f"{name.upper()} + 10 GPa: shifts of Ma, Mc = "
          f"{shift[0]:.2f}, {shift[1]:.2f} GPa")
print(f"root-sum-square shifts of Ma, Mc = {total_shift[0]:.1f}, "
      f"{total_shift[1]:.1f} GPa")
print(f"rough e31, e33, e15 = {e31}, {e33}, {e15} C/m2; "
      f"relative permittivity = {relative_permittivity:.0f}")
print(f"piezoelectric bound on shifts of Ma, Mc = {piezo_shift[0]:.2f}, "
      f"{piezo_shift[1]:.2f} GPa")
print(f"piezoelectric polarization along c, zero field = "
      f"{c_polarization:.4f} uC/cm2")
print(f"nonlinear elasticity (|C'''| = {third_order:.0f} GPa, rough) = "
      f"{nonlinear_percent:.2f} %")
print(f"softening at {softening_rate:.0e} per K over {heating:.0f} K "
      f"(rough) = {softening_percent:.1f} %")
print(f"share of misfit taken by free {1e3 * substrate:.1f} mm substrate = "
      f"{substrate_percent:.3f} %")
print(f"rough Burgers lengths a, c = {burgers_a}, {burgers_c} nm; "
      f"Poisson ratio = {poisson}")
print(f"rough critical thickness, a and c misfit = {critical_a:.0f}, "
      f"{critical_c:.0f} nm")
print("ALL CHECKS PASSED")
```

Output:

```
C11, C12, C13, C33 = 390, 145, 106, 398 GPa
lowest stiffness eigenvalue = 100.0 GPa
normal strain / in-plane strain = -0.6436
Qaa, Qac, Qcc = 336.09, 66.59, 369.19 GPa
Ma, Mc from formulas = 402.68, 435.78 GPa
Ma, Mc from full tensor = 402.68, 435.78 GPa
Ma, Mc from energy minimum = 402.68, 435.78 GPa
Ma, Mc from compliance = 402.68, 435.78 GPa
moduli without normal relaxation, a and c = 496.0, 504.0 GPa
lowering by relaxation, a and c = 93.32, 68.22 GPa
Mc - Ma = 33.10 GPa; Mc/Ma = 1.0822
  parts: C33-C11 = 8.00 GPa, relaxation = 25.10 GPa
largest in-plane shear stress/strain = 16.55 GPa
strain ratio a/c for equal stresses = 1.1228
c-plane biaxial modulus = 478.54 GPa
C66 raised 20 GPa, surface turned 15 deg: shifts a, c = 9.93, 1.97 GPa
example: strain = -0.10 %, thickness = 20 nm
stress a, c = -402.7, -435.8 MPa
normal strain = 0.0644 %
stored energy per area = 8.38 mJ/m2
unequal misfit a, c = -0.10, -0.16 % (rough)
  correct stress a, c = -442.6, -657.3 MPa
  Ma*ea, Mc*ec = -402.7, -697.2 MPa
  error of these products a, c = -9.0, 6.1 %
C11 + 10 GPa: shifts of Ma, Mc = 12.33, 1.71 GPa
C12 + 10 GPa: shifts of Ma, Mc = -10.41, -2.72 GPa
C13 + 10 GPa: shifts of Ma, Mc = 6.28, 0.59 GPa
C33 + 10 GPa: shifts of Ma, Mc = 0.00, 10.00 GPa
root-sum-square shifts of Ma, Mc = 17.3, 10.5 GPa
rough e31, e33, e15 = -0.4, 0.8, -0.3 C/m2; relative permittivity = 10
piezoelectric bound on shifts of Ma, Mc = -1.86, 6.72 GPa
piezoelectric polarization along c, zero field = -0.0657 uC/cm2
nonlinear elasticity (|C'''| = 2000 GPa, rough) = 0.25 %
softening at 5e-05 per K over 100 K (rough) = 0.5 %
share of misfit taken by free 0.4 mm substrate = 0.020 %
rough Burgers lengths a, c = 0.32, 0.52 nm; Poisson ratio = 0.2
rough critical thickness, a and c misfit = 67, 62 nm
ALL CHECKS PASSED
```
